# Why symmetric relaxation of a charged supercell cannot rule out polarons

## Definitions and conventions

A small polaron is an excess electron held mainly on one site by the lattice distortion that it causes. A simple search for one adds an electron to a perfect supercell, relaxes the atoms and looks for a localised charge. Suppose that the electron stays spread over the cell. The inference to be examined is that no small polaron exists.

The counter-example is a Holstein lattice: a simple cubic lattice of \(N=L^3\) sites with periodic boundaries, one electron without spin, and one lattice coordinate \(x_i\) per site. The coordinates are classical and static, and the electron is in its lowest state for each set of them. The energy is

\[
E(x)=\varepsilon_0(x)+\frac K2\sum_i x_i^2 ,\qquad H(x)=T-\alpha\,\mathrm{diag}(x),
\]

where \(\varepsilon_0\) is the lowest eigenvalue of \(H\). The matrix \(T\) has elements \(-t\) between nearest neighbours, with \(t>0\), and zeros elsewhere. A positive \(x_i\) lowers the level of site \(i\). There is no Coulomb term. With \(\psi\) the normalised ground state, \(n_i=|\psi_i|^2\) is the density. Two combinations set the scales:

\[
x_P=\frac{\alpha}{K},\qquad E_P=\frac{\alpha^2}{2K}=\frac{\alpha x_P}{2}=\frac{Kx_P^2}{2}.
\]

They are the displacement and the energy gain of an isolated occupied site.

The example has \(L=4\), \(N=64\), \(t=0.08\) eV and \(E_P=0.70\) eV. The phonon quantum is \(\hbar\omega=0.05\) eV and the mass is that of oxygen, \(M=16\) u, so that \(K=M\omega^2=956.9\) eV/nm², \(\alpha=\sqrt{2KE_P}=36.60\) eV/nm and \(x_P=0.03825\) nm. The coordinate is the breathing mode of six oxygen atoms around a site. If each moves outward by \(u\), the kinetic energy \(6M\dot u^2/2\) equals \(M\dot x^2/2\) when \(x=\sqrt6\,u\).

## The relaxation that finds nothing

A small change of \(x_i\) changes \(H\) by \(-\alpha\,\delta x_i\) on site \(i\). The change of \(\psi\) does not contribute at first order, because \(\psi\) is a normalised eigenstate. Hence \(\partial\varepsilon_0/\partial x_i=-\alpha n_i\), and the force is

\[
F_i=-\frac{\partial E}{\partial x_i}=\alpha n_i-Kx_i .
\]

In the perfect lattice the eigenstates are plane waves with energies \(-2t(\cos k_x+\cos k_y+\cos k_z)\). The lowest is the single state \(k=0\), with energy \(-6t\) and \(n_i=1/N\). Every site therefore feels the same force, \(\alpha/N=36.60/64=0.572\) eV/nm. The force is not zero, but it favours no site.

Moving all sites together leaves the density uniform. The force vanishes at \(x_i=x_P/N=0.0006\) nm, where

\[
E_{\rm del}=-6t-\frac{\alpha x_P}{N}+\frac K2N\frac{x_P^2}{N^2}
=-6t-\frac{2E_P}{N}+\frac{E_P}{N}=-6t-\frac{E_P}{N}.
\]

The numbers give \(-0.480-0.0109=-0.4909\) eV. The relaxation has converged, the forces are zero, and each site holds 1/64 of the electron.

## The lower minimum that it missed

Now set \(x_0=x_P\) on one site and all other coordinates to zero. A trial electron entirely on that site has energy \(-\alpha x_P=-2E_P\), and the elastic cost is \(E_P\). The true ground state at this geometry cannot lie higher than the trial state, so

\[
E\le -2E_P+E_P=-E_P=-0.70\ \text{eV}.
\]

This is already 0.21 eV below \(E_{\rm del}\). Since \(E(x)\) is continuous and its quadratic term wins at large \(|x|\), a lowest minimum exists, with energy at most \(-E_P\).

That minimum must be localised. At any stationary point \(x_i=\alpha n_i/K\), and inserting this in the energy gives

\[
E=\langle T\rangle-\frac{\alpha^2}{K}\sum_i n_i^2+\frac{\alpha^2}{2K}\sum_i n_i^2
=\langle T\rangle-E_P\sum_i n_i^2 .
\]

Because \(\langle T\rangle\ge-6t\) and \(E\le-E_P\), it follows that \(\sum_i n_i^2\ge1-6t/E_P=0.31\). Also \(\sum_i n_i^2\le n_{\max}\sum_i n_i=n_{\max}\). Some site therefore holds at least 0.31 of the electron, twenty times the uniform share.

For \(t\ll E_P\) the energy can be estimated more closely. The occupied level is at \(-2E_P\), and its six neighbours are at zero. Second-order perturbation theory lowers the level by \(6t^2/(2E_P)\), so

\[
E_{\rm loc}\approx-E_P-\frac{3t^2}{E_P}=-0.700-0.0274=-0.7274\ \text{eV}.
\]

A numerical relaxation started from the one-site distortion ends at \(-0.7282\) eV, with \(n_0=0.978\) and \(x_0=0.0374\) nm. Each oxygen has moved by \(0.0374/\sqrt6=0.0153\) nm. All curvatures are positive there, so this is a true minimum. The trapping energy is

\[
E_{\rm del}-E_{\rm loc}=-0.4909+0.7282=0.237\ \text{eV}\quad(23\ \text{kJ/mol}).
\]

In a \(6\times6\times6\) cell it is 0.245 eV, mainly because the term \(E_P/N\) in \(E_{\rm del}\) has shrunk. The same energy function thus has a converged delocalised solution and a lower small polaron.

## The general statement

Let a supercell have an energy \(E(x)\) that is unchanged by a group of symmetry operations \(R\) acting on the atomic coordinates. Let \(E\) be differentiable at the geometries visited. If the starting geometry is invariant under the group, so are its forces, and in exact arithmetic an optimiser that introduces no preferred direction of its own keeps every later geometry invariant. For the translations of a perfect supercell, no distortion around one chosen site can develop. The outcome is the same whether or not a lower localised minimum exists, so by itself it is evidence neither against a small polaron nor for one.

**Proof.** Take a small displacement \(\delta\) and use \(E(R(x+\delta))=E(x+\delta)\). To first order in \(\delta\),

\[
-F(Rx)\cdot R\delta=-F(x)\cdot\delta .
\]

The operations are orthogonal, so the left side is \(-R^{T}F(Rx)\cdot\delta\). As \(\delta\) is arbitrary,

\[
F(Rx)=R\,F(x).
\]

If \(Rx=x\), then \(F(x)=RF(x)\): the force is invariant. A steepest-descent step adds a multiple of \(F\) to \(x\) and gives another invariant geometry. A conjugate-gradient step adds a combination of present and earlier forces, with the same result. A quasi-Newton step adds \(BF\), where \(B\) approximates the inverse Hessian. If \(B\) initially commutes with all \(R\), as a multiple of the unit matrix does, the BFGS update preserves this, because it is built from \(B\) and from invariant vectors of steps and force changes. By induction all geometries are invariant. ∎

The proof assumes exact arithmetic. Rounding errors break the symmetry slightly, and near a saddle they can grow.

For the Holstein lattice the assumptions can be verified. A translation permutes the sites and commutes with \(T\), so \(H(Rx)=RH(x)R^{T}\) has the same eigenvalues as \(H(x)\), and the elastic sum is unchanged. Differentiability needs a non-degenerate ground state. Take a real ground state \(\psi\). Replacing \(\psi_i\) by \(|\psi_i|\) cannot raise the energy, since all hopping elements are \(-t<0\), so \(|\psi|\) is also a ground state. If it vanished on one site, the eigenvalue equation there would make the sum over its neighbours vanish, and step by step the whole state. So \(\psi\) has no zeros. Neighbours must also have equal signs, or \(|\psi|\) would have lower energy than \(\psi\). Two states of this kind cannot be orthogonal, and the ground state is unique for every \(x\).

In a crystal with several atoms per primitive cell, atoms may move within the cell, but the pattern repeats in every cell. In a self-consistent calculation the statement applies to an electronic solution that shares the symmetry of the lattice. A solution whose density is already localised in the undistorted lattice lies outside it.

## When the band edge is degenerate

Consider a ring of 12 sites with hopping element \(-t\) to nearest and \(+t/2\) to second neighbours. Its band is

\[
\varepsilon(k)=-2t\cos k+t\cos2k,\qquad
\frac{d\varepsilon}{dk}=2t\sin k\,(1-2\cos k).
\]

The minima are at \(k=\pm\pi/3\), with energy \(-1.5t\); at \(k=0\) the energy is \(-t\), and at \(k=\pi\) it is \(3t\). A travelling wave \(e^{iki}/\sqrt N\) has uniform density. So has equal occupation of the two states, because \(\cos^2+\sin^2=1\). The real standing wave \(\sqrt{2/N}\cos(\pi i/3)\) has \(Nn_i=2\cos^2(\pi i/3)\), which takes the values 2 and 0.5. Occupying it alone produces unequal forces in the perfect lattice. The pattern still repeats every three sites, so these first forces do not select one site of the ring.

## Minimum or saddle

The relaxation makes the uniform geometry stationary against uniform displacements, and symmetry makes it stationary against all others, because an invariant force has no component along them. Neither says whether the geometry is stable against distortions that break the symmetry. To find out, add a distortion \(Xv_i\) to it, where \(v\) is real, normalised and composed of the wave vectors \(\pm q\ne0\). The elastic energy grows by \(KX^2/2\), because \(\sum_i v_i=0\) removes the cross term. The first-order electronic energy, \(-\alpha X\sum_i v_i/N\), vanishes for the same reason.

For the second order, the perturbation \(-\alpha X\,\mathrm{diag}(v)\) acts on the uniform state \(1/\sqrt N\) and gives \(-\alpha Xv/\sqrt N\). This vector is an eigenvector of \(T\), at a height \(\Delta_q\) above the band edge, and its squared norm is \(\alpha^2X^2/N\). The energy change is therefore \(-\alpha^2X^2/(N\Delta_q)\). With \(\alpha^2=2KE_P\),

\[
\delta E=\frac{X^2}{2}\left[K-\frac{2\alpha^2}{N\Delta_q}\right]=\frac{K_qX^2}{2},\qquad
\frac{K_q}{K}=1-\frac{4E_P}{N\Delta_q}.
\]

The softest mode has the smallest \(\Delta_q\), which is \(2t[1-\cos(2\pi/L)]=0.16\) eV for \(L=4\). Then \(K_q/K=1-2.8/(64\times0.16)=0.73\). The delocalised geometry is a local minimum, and sufficiently small noise decays.

For large \(L\), \(\Delta_q\approx4\pi^2t/L^2\). In \(d\) dimensions

\[
N\Delta_q\approx4\pi^2t\,L^{d-2}.
\]

In three dimensions this grows with \(L\), and the delocalised minimum becomes stiffer; for \(L=6\) the ratio is 0.84. In two dimensions it tends to a constant, and stability requires \(E_P<\pi^2t\). In one dimension it falls, and a long enough chain is always unstable in this model.

A chain of 16 sites with the same \(t\) and \(E_P\) has \(K_q/K=-13.4\). Started from the perfect lattice, steepest descent with step \(1/K\) nevertheless stops at the uniform density 1/16, with energy \(-0.204\) eV, because it reaches the saddle in one step and the forces vanish there. With step \(0.9/K\) the approach takes longer and rounding errors grow meanwhile. The result then depends on the stopping criterion: with a largest allowed force of \(10^{-6}\) eV/nm the run still stopped at the uniform density, but with \(10^{-7}\) eV/nm the electron localised. When random displacements with a standard deviation of 0.001 nm are added, the chain ends at \(-0.709\) eV with 0.993 of the electron on one site.

The cubic cell behaves differently. The same noise led back to the delocalised state in all ten runs. Noise of 0.020 nm localised the electron in all ten. Breaking the symmetry is thus necessary, but a small random displacement may not be sufficient.

## How large a seed is needed

Between the two minima of the cubic cell lies a stationary point with one negative curvature, where the most occupied site holds 0.245 of the electron. Going downhill on its two sides leads to the two minima. It lies 0.020 eV above the delocalised state, which is an upper bound on the lowest barrier between them. In the \(6\times6\times6\) cell the corresponding bound is 0.028 eV.

Starts were also taken on the straight line from the delocalised to the localised geometry, and relaxed by steepest descent with step \(1/K\). Localisation required about 0.25 of the full distortion in both cells. In the smaller cell this is about \(0.245\times0.0153=0.004\) nm per oxygen. The threshold belongs to this path and this optimiser.

A seeded search can also end without a polaron. With \(E_P\) reduced to 0.20 eV and \(t\) unchanged, the one-site seed relaxed back to \(n_i=1/64\). This tells more than the symmetric run, because the outcome could have been different. It still excludes only the minimum that this seed would have reached.

## A failure of another kind

An approximate density functional may let an electron repel itself. In the model, let this excess repulsion be \((U/2)\sum_i n_i^2\). At fixed \(\psi\), the lattice still relaxes to \(x_i=\alpha n_i/K\), and the energy becomes

\[
E=\langle T\rangle-E_P\sum_i n_i^2+\frac U2\sum_i n_i^2
=\langle T\rangle-\left(E_P-\frac U2\right)\sum_i n_i^2 .
\]

The relaxed energies are those of a Holstein lattice with \(E_P-U/2\) in place of \(E_P\), provided that this is positive. For \(U=0.20\) eV, minimising over electron and lattice together from the localised start gave \(-0.6332\) eV, and so did the original model with \(E_P=0.60\) eV.

At \(t=0.08\) eV in the 64-site cell, the localised and delocalised energies are equal when \(E_P=0.440\) eV. A self-repulsion above \(2(0.700-0.440)=0.52\) eV would therefore reverse their order. A seed cures the symmetry problem but not this one. Just above this value the seeded state survives as a minimum, but with the higher energy; if the self-repulsion is strong enough, the seed decays and the polaron is missed altogether.

## The model beside hematite

The parameters are rough values in the regime of electron polarons in hematite, where an iron site has six oxygen neighbours. They are not a calculation of that oxide. Hematite is not simple cubic, neighbouring iron sites share oxygen atoms, and its electrons move more easily in the basal plane than across it. Halving the hopping along one axis raises the band edge by \(t=0.08\) eV and the trapping energy from 0.237 to 0.310 eV, while the lowest \(K_q/K\) falls to 0.45. If that hopping drops below \(4E_P/(2N)=0.022\) eV, the symmetric end point of the \(4\times4\times4\) cell becomes a saddle. Small noise then drives the relaxation away from the symmetric geometry, but not necessarily to a small polaron. With this hopping at 0.020 eV, starts with noise of 0.001 nm ended with most of the electron in one layer and only about 0.05 of it on any site. At 0.015 eV a similar spread end state was also found.

A real charged supercell also contains Coulomb energy. For a localised charge in a cubic cell of edge 1.2 nm, with a neutralising background and a rough static dielectric constant of 20, the interaction with the images is

\[
-\frac{2.837\,e^2}{8\pi\epsilon_0\,(20)(1.2\ \text{nm})}=-0.085\ \text{eV}.
\]

The numerical output lists the magnitude of this energy, without its negative sign. An evenly spread charge has no such term in this idealisation. Uncorrected, the calculation would favour the polaron by about a third of the model's trapping energy.

Lattice vibrations act the other way. In the harmonic, adiabatic estimate the zero-point energy is 0.089 eV higher in the localised state, whose modes are less softened. At 300 K the vibrational free energy, zero-point part included, is 0.12 eV higher. These two values belong to the \(4\times4\times4\) cell and rise to 0.100 and 0.13 eV in a \(10\times10\times10\) cell. They show only the scale of the effect, because displacements of thermal size often reach beyond the shallow delocalised minimum, where the harmonic estimate fails. In this cell, the choice among 64 sites contributes \(kT\ln64=0.11\) eV in favour of localisation. The term does not grow without limit in a larger crystal, because the number of thermally accessible band states of the delocalised electron then also rises in proportion to \(N\). These terms are comparable with the trapping energy, so the static energy difference is not a free energy of trapping. The barrier bound, 0.020 eV in this cell, grows with the cell to 0.028 eV for \(L=6\) and about 0.034 eV for \(L=16\), so it remains comparable with \(kT=0.026\) eV. The delocalised minimum can therefore stop a static relaxation without being a lasting state of the moving lattice.

Tunnelling restores the translational symmetry in principle, since the polaron has 64 equivalent positions. Along a straight path between neighbouring positions the barrier is 0.25 eV and the action is \(12.6\hbar\). The tunnelling energy is then of order \(\hbar\omega e^{-12.6}\approx2\times10^{-7}\) eV, far below \(kT\). For these parameters tunnelling therefore does not invalidate the picture of a polaron on one site. Thermally activated hops over the barrier are a separate process.

A search that can decide more starts from a local distortion, here an outward shift of about 0.015 nm for the six oxygens around one site, and compares the relaxed energy with that of the symmetric solution in the same cell and with the same functional. If the seed survives with lower energy, the polaron is favoured at that level of theory, subject to the charged-cell correction. If it decays, other seeds and the self-interaction error of the functional remain to be examined. The main values used above are collected in the numerical output.

## Numbers as computed

```
hopping t = 0.080 eV, E_P = 0.700 eV, sites N = 64
phonon quantum = 0.050 eV, mass = 16 u
spring constant K = 956.9 eV/nm^2
coupling alpha = 36.60 eV/nm, x_P = 0.03825 nm
perfect lattice: force on every site = 0.5719 eV/nm
perfect lattice: spread of forces = 2.6e-15 eV/nm
symmetric end: x = 0.000598 nm, n = 0.015625
symmetric end: energy = -0.49094 eV
localised end: energy = -0.72816 eV
localised end: second-order estimate = -0.72743 eV
localised end: n on site = 0.9785, neighbour = 0.00346
localised end: x on site = 0.03743 nm
localised end: shift per oxygen = 0.01528 nm
trapping energy, 4x4x4 = 0.2372 eV
trapping energy, 4x4x4 = 22.89 kJ/mol
trapping energy, 6x6x6 = 0.2448 eV
lowest curvature/K, symmetric end, 4x4x4 = 0.7266
lowest curvature/K, symmetric end, 6x6x6 = 0.8380
lowest curvature/K, localised end, 4x4x4 = 0.9472
barrier bound, 4x4x4 = 0.0197 eV, 6x6x6 = 0.0280 eV
top of path: largest n, 4x4x4 = 0.245, 6x6x6 = 0.242
top of path: negative curvatures, 4x4x4 = 1, 6x6x6 = 1
least seed / full distortion, 4x4x4 = 0.245, 6x6x6 = 0.253
noise 0.001 nm: localised 0 of 10 runs
noise 0.020 nm: localised 10 of 10 runs
chain of 16: lowest curvature/K = -13.369
chain of 16: symmetric start, largest n = 0.0625
chain of 16: noise 0.001 nm, largest n = 0.9934
chain of 16: energies -0.2038 eV and -0.7092 eV
control E_P = 0.20 eV: seeded, largest n = 0.01563
degenerate edge, 12 sites: N*n from 0.50 to 2.00
self-repulsion test U = 0.20 eV: joint E = -0.63320 eV
self-repulsion test: E from E_P - U/2 = -0.63320 eV
equal energies at E_P = 0.4398 eV
self-repulsion that reverses the order = 0.5205 eV
zero-point energy, localised minus symmetric = 0.0887 eV
thermal energy kT at 300 K = 0.02585 eV
vibrational free energy, same difference = 0.1215 eV
site entropy term kT ln N = 0.1075 eV
hop to next site: straight-path barrier = 0.2494 eV
hop to next site: tunnelling action = 12.64 hbar
hop to next site: tunnelling energy ~ 1.6e-07 eV
one axis at t/2: trapping energy = 0.3100 eV
one axis at t/2: lowest curvature/K = 0.4531
one-axis hopping where curvature vanishes = 0.02188 eV
cell edge = 1.20 nm, dielectric constant = 20
cubic Madelung constant = 2.83730
image energy of a localised charge = 0.0851 eV
```
